# Electron–positron annihilation into a photon and a kinetically mixed massive vector

**Problem.** An electron of mass $m$, with current $J^\mu=-\bar\psi\gamma^\mu\psi$, couples to a field $A$ that mixes kinetically with a massive field $X$:
$$\mathcal L=-\tfrac14F_{\mu\nu}F^{\mu\nu}-\tfrac14X_{\mu\nu}X^{\mu\nu}-\tfrac{\varepsilon}{2}F_{\mu\nu}X^{\mu\nu}+\tfrac12\mu^2X_\mu X^\mu-eA_\mu J^\mu .$$
(a) Find the mass eigenstates $\gamma$, $A'$ and their couplings to $J$. (b) Compute the unpolarized tree-level cross section for $e^-(p_1)e^+(p_2)\to\gamma(k)A'(q)$, keeping $m$ and the $A'$ mass $M$. (c) Find its ratio to $\sigma_{\gamma\gamma}=\sigma(e^+e^-\to\gamma\gamma)$ as $M\to0$. (d) Evaluate it for 500 MeV positrons on free electrons at rest, with model parameters $\varepsilon=10^{-3}$, $M=10$ MeV. Units are Heaviside–Lorentz, $\hbar=c=1$, metric $(+,-,-,-)$, $\alpha=e^2/4\pi$.

## A tempting solution

The shift $A\to A-\varepsilon X$ removes the mixing and gives $X$ the charge $\varepsilon e$. A light $X$ is then a photon with one vertex scaled by $\varepsilon$ and three polarizations in place of two, so $\sigma_{\gamma A'}\to\tfrac32\varepsilon^2\sigma_{\gamma\gamma}$.

## The faults

There are three. The shift changes the normalization of $X$, so $\varepsilon e$ is the charge only to leading order in $\varepsilon$. The longitudinal state does not carry the weight of a transverse one: current conservation makes its CM-frame amplitude vanish in proportion to $M$ as $M\to0$. And $\sigma_{\gamma\gamma}$ contains a factor $\tfrac12$ for identical particles, which $\gamma A'$ must not inherit.

## (a) Diagonalization

The kinetic matrix $K=\begin{pmatrix}1&\varepsilon\\ \varepsilon&1\end{pmatrix}$ has eigenvalues $1\pm\varepsilon$, so positive energy requires $|\varepsilon|<1$. Completing the square, $F^2+X^2+2\varepsilon FX=(F+\varepsilon X)^2+(1-\varepsilon^2)X^2$. The canonical fields are $A_0=A+\varepsilon X$ and $A'=\sqrt{1-\varepsilon^2}\,X$, so
$$A=A_0-\eta A',\qquad \eta=\frac{\varepsilon}{\sqrt{1-\varepsilon^2}},\qquad M=\frac{\mu}{\sqrt{1-\varepsilon^2}},\qquad \mathcal L_{\rm int}=-eA_0\!\cdot\!J+\eta eA'\!\cdot\!J .$$
A rotation of $(A_0,A')$ would keep the kinetic terms canonical but make the mass term non-diagonal, so for $\mu>0$ the basis is fixed and $e$ is the charge seen by the massless photon. The propagator between conserved currents confirms this without a choice of basis. With $\mu^2=(1-\varepsilon^2)M^2$, cofactor over determinant gives
$$\big[(q^2K-\mathrm{diag}(0,\mu^2))^{-1}\big]_{AA}=\frac{q^2-\mu^2}{(1-\varepsilon^2)\,q^2(q^2-M^2)}=\frac1{q^2}+\frac{\eta^2}{q^2-M^2},$$
the residues being $\mu^2/[(1-\varepsilon^2)M^2]=1$ and $(M^2-\mu^2)/[(1-\varepsilon^2)M^2]=\eta^2$.

## (b) Cross section

**Amplitude.** Let $a=2p_1\!\cdot\!k$, $b=2p_2\!\cdot\!k$. From $M^2=(p_1+p_2-k)^2$, $a+b=D\equiv s-M^2$. The internal momenta are $p_1-k$ and $p_1-q=k-p_2$, with denominators $-a$ and $-b$. Vertices $+ie\gamma$ and $-i\eta e\gamma$ and the propagator's $i$ give $\mathcal M=\eta e^2\epsilon'_\nu\,\bar v\,\Gamma^\nu u$ for real polarizations $\epsilon$ (photon, $\epsilon\cdot k=0$, $\epsilon^2=-1$) and $\epsilon'$. With $\hat p\equiv\gamma^\mu p_\mu$,
$$\Gamma^\nu=\frac{\gamma^\nu(\hat p_1-\hat k+m)\hat\epsilon}{-a}+\frac{\hat\epsilon(\hat k-\hat p_2+m)\gamma^\nu}{-b}.$$

**Ward identity.** Use $(\hat p_1-m)u=0$, $\bar v(\hat p_2+m)=0$. In the first term write $\hat q=(\hat p_1-\hat k-m)+(\hat p_2+m)$; since $(\hat\ell-m)(\hat\ell+m)=\ell^2-m^2=-a$, it gives $+\bar v\hat\epsilon u$. In the second write $\hat q=(\hat p_1-m)-(\hat k-\hat p_2-m)$, which gives $-\bar v\hat\epsilon u$. Hence $q_\nu\bar v\Gamma^\nu u=0$, and the Proca sum $-g_{\nu\rho}+q_\nu q_\rho/M^2$ reduces to $-g_{\nu\rho}$.

**Reduction.** Anticommuting, $(\hat p_1+m)\hat\epsilon u=2p_1\!\cdot\!\epsilon\,u$ and $\bar v\hat\epsilon(-\hat p_2+m)=-2p_2\!\cdot\!\epsilon\,\bar v$. Therefore $\bar v\Gamma^\nu u=-\bar v[j\gamma^\nu+N_1^\nu+N_2^\nu]u$ with
$$j=\frac{2p_1\!\cdot\!\epsilon}{a}-\frac{2p_2\!\cdot\!\epsilon}{b},\qquad N_1^\nu=-\frac{\gamma^\nu\hat k\hat\epsilon}{a},\qquad N_2^\nu=\frac{\hat\epsilon\hat k\gamma^\nu}{b}.$$

**Traces.** Define $T(Y,Z)=-\mathrm{Tr}[(\hat p_2-m)Y^\nu(\hat p_1+m)\bar Z_\nu]$, where the bar reverses the order of the matrices; a trace is unchanged by reversal, so $T(Y,Z)=T(Z,Y)$. The identities needed are $\gamma_\nu\gamma^\nu=4$, $\gamma_\nu\hat x\gamma^\nu=-2\hat x$, $\gamma_\nu\hat x\hat y\gamma^\nu=4x\!\cdot\!y$, $\gamma_\nu\hat x\hat y\hat z\gamma^\nu=-2\hat z\hat y\hat x$, and $\mathrm{Tr}[\hat w\hat x\hat y\hat z]=4[(wx)(yz)-(wy)(xz)+(wz)(xy)]$.

With $2p_1\!\cdot\!p_2=s-2m^2$,
$$T(j\gamma,j\gamma)=-j^2\,\mathrm{Tr}[(-2\hat p_2-4m)(\hat p_1+m)]=j^2(8p_1\!\cdot\!p_2+16m^2)=4(s+2m^2)j^2 .$$
In the interference, terms with $k\cdot\epsilon$ vanish, and $b\,p_1\!\cdot\!\epsilon-a\,p_2\!\cdot\!\epsilon=abj/2$:
$$T(N_1,j\gamma)=\frac ja\mathrm{Tr}[(-2\hat p_2-4m)\hat k\hat\epsilon(\hat p_1+m)]=-\frac{4j}{a}(b\,p_1\!\cdot\!\epsilon-a\,p_2\!\cdot\!\epsilon)=-2bj^2,$$
$$T(N_2,j\gamma)=-\frac jb\mathrm{Tr}[(\hat p_2-m)\hat\epsilon\hat k(-2\hat p_1+4m)]=\frac{4j}{b}(a\,p_2\!\cdot\!\epsilon-b\,p_1\!\cdot\!\epsilon)=-2aj^2 .$$
Each occurs twice, for a total $-4Dj^2$. For the squares, $\hat\epsilon\hat p\hat\epsilon=2(\epsilon\!\cdot\!p)\hat\epsilon+\hat p$, $\hat k\hat\epsilon\hat k=0$ and $\hat k\hat k=0$ give $\hat k\hat\epsilon(\hat p_1+m)\hat\epsilon\hat k=\hat k\hat p_1\hat k=a\hat k$, so $T(N_1,N_1)=-a^{-2}\mathrm{Tr}[(-2\hat p_2-4m)a\hat k]=4b/a$. Likewise $\hat k\hat\epsilon(\hat p_2-m)\hat\epsilon\hat k=b\hat k$ gives $T(N_2,N_2)=4a/b$. The cross term contains $\gamma^\nu\hat k\hat\epsilon(\hat p_1+m)\gamma_\nu\hat k=(-2\hat p_1\hat\epsilon\hat k+4m\,k\!\cdot\!\epsilon)\hat k=0$.

Write $j=V\!\cdot\!\epsilon$ with $V=2p_1/a-2p_2/b$. Since $V\!\cdot\!k=1-1=0$, the terms of the photon polarization sum proportional to $k$ drop, and
$$S\equiv\sum_\epsilon j^2=-V^2=\frac{4s-8m^2}{ab}-\frac{4m^2}{a^2}-\frac{4m^2}{b^2}=\frac{4s}{ab}-\frac{4m^2D^2}{a^2b^2}.$$
Adding the pieces with $s-D=M^2$, two photon polarizations and $\tfrac14$ for the spin average,
$$\langle|\mathcal M|^2\rangle=2e^4\eta^2\Big[\frac ab+\frac ba+\tfrac12(M^2+2m^2)S\Big].$$

**Integration.** In the CM frame let $x=M^2/s<1$, $\beta^2=1-4m^2/s$, $c=\cos\theta$ between $\mathbf p_1$ and $\mathbf k$, $w=1-\beta^2c^2$. Then $\omega=D/2\sqrt s$, $|\mathbf p|=\beta\sqrt s/2$, $a,b=\tfrac D2(1\mp\beta c)$, $ab=D^2w/4$. So $a/b+b/a=(D^2-2ab)/ab=4/w-2$, and with $4m^2=s(1-\beta^2)$,
$$S=\frac{16s}{D^2}\Big[\frac1w-\frac{1-\beta^2}{w^2}\Big],\qquad\frac{(M^2+2m^2)s}{D^2}=\frac{2x+1-\beta^2}{2(1-x)^2}.$$
The phase space is $\frac{d^3k}{2\omega(2\pi)^3}\,2\pi\,\delta(D-2\sqrt s\,\omega)=\frac{\omega\,d\Omega}{16\pi^2\sqrt s}$ and the flux is $4|\mathbf p|\sqrt s$, so $d\sigma/d\Omega=\langle|\mathcal M|^2\rangle(1-x)/(64\pi^2s\beta)$. With $e^4=16\pi^2\alpha^2$,
$$\sigma=\frac{\pi\alpha^2\eta^2(1-x)}{s\beta}\int_{-1}^{1}\!dc\,\Big\{\frac4w-2+\frac{4(2x+1-\beta^2)}{(1-x)^2}\Big[\frac1w-\frac{1-\beta^2}{w^2}\Big]\Big\}.$$
Partial fractions give $\int dc/w=L/\beta$, $L=\ln\frac{1+\beta}{1-\beta}$. The identity $\frac{d}{dc}\frac{c}{w}=\frac2{w^2}-\frac1w$ gives $\int dc/w^2=\frac1{1-\beta^2}+\frac{L}{2\beta}$. The square bracket integrates to $B=\frac{(1+\beta^2)L}{2\beta}-1$, and with $C=L/\beta-1$,
$$\sigma_{\gamma A'}=\frac{4\pi\alpha^2\eta^2}{s\beta}\Big\{(1-x)\,C+\frac{2x+1-\beta^2}{1-x}\,B\Big\}.$$

**Longitudinal part.** In the CM frame, with $\mathbf n$ along $\mathbf q$, $q=(E,\omega\mathbf n)$, $k=\omega(1,-\mathbf n)$ and $\epsilon_L=(\omega,E\mathbf n)/M$. Since $E-\omega=M^2/(E+\omega)=M^2/\sqrt s$, one has $\epsilon_L=q/M-2Mk/D$. The Ward identity removes $q/M$, and $k_\nu N_{1,2}^\nu=0$ because $\hat k\hat k=0$, leaving $(2M/D)\,j\,\bar v\hat ku$. The spin sum is $\mathrm{Tr}[(\hat p_2-m)\hat k(\hat p_1+m)\hat k]=a\,\mathrm{Tr}[\hat p_2\hat k]=2ab$, so
$$\langle|\mathcal M_L|^2\rangle=e^4\eta^2\frac{2M^2abS}{D^2}=\frac{8e^4\eta^2x}{(1-x)^2}\Big[1-\frac{1-\beta^2}{w}\Big],\qquad\sigma_L=\frac{4\pi\alpha^2\eta^2}{s\beta}\frac{x}{1-x}\Big[2-(1-\beta^2)\frac L\beta\Big].$$
It vanishes linearly in $x$: the factor $\tfrac32$ is absent.

## (c) The limit $M\to0$

At $x=0$ the braces equal $C+(1-\beta^2)B=\tfrac12[(3-\beta^4)L/\beta-2(2-\beta^2)]$. The diagrams are those of $\gamma\gamma$ times $\eta$. For two photons the directions $\mathbf k$ and $-\mathbf k$ label the same state, so only half the sphere counts:
$$\sigma_{\gamma\gamma}=\frac{\pi\alpha^2}{s\beta}\Big[(3-\beta^4)\frac L\beta-2(2-\beta^2)\Big],\qquad\sigma_{\gamma A'}\to2\eta^2\sigma_{\gamma\gamma}=\frac{2\varepsilon^2}{1-\varepsilon^2}\,\sigma_{\gamma\gamma}.$$
The value $2\varepsilon^2$ is the leading order, with relative correction $\varepsilon^2$.

Define $R=\sigma_{\gamma A'}/(2\eta^2\sigma_{\gamma\gamma})$, the braces divided by their value at $x=0$. Differentiating at $x=0$, $R=1+c_1x+O(x^2)$ with
$$c_1=\frac{(3-\beta^2)B-C}{C+(1-\beta^2)B}.$$
Because $L/2\beta=\sum_n\beta^{2n}/(2n+1)>1$ and $(1+\beta^2)/2<1$, one has $0<B<C$, so $-1<c_1<2$ for every $\beta$. The condition for the limit is thus $M^2\ll s$, not $M\ll m$; the denominators $a,b$ depend on $M$ only through $D$. At $\sqrt s=200m$, $M=5m$, explicit amplitudes give $R-1=6.257\times10^{-4}$ for $x=6.250\times10^{-4}$.

Near threshold the series gives $C\to1$, $B\to\tfrac43\beta^2$, so $R\to1-x$ for $\beta\ll1-x$; the Coulomb attraction, omitted here, changes each cross section strongly once $\beta$ approaches $\alpha$. For $s\gg m^2$, $L=\ln[(1+\beta)^2s/4m^2]\to\ln(s/m^2)$ and $B,C\to L-1$, so $R\to(1-x)+\frac{2x}{1-x}=\frac{1+x^2}{1-x}$. The pole at $x\to1$ comes from $S\propto1/\omega^2$, soft emission around the resonance $e^+e^-\to A'$, where a single-photon tree calculation fails.

The limit is taken from $M>0$. At $\mu=0$ the propagator is $1/[(1-\varepsilon^2)q^2]$: one photon of charge $e/\sqrt{1-\varepsilon^2}$ and one sterile field. The two pictures agree on the total. For $A'A'$ the Ward identity holds on each index, so longitudinal states again decouple and the identical-particle rate tends to $\eta^4\sigma_{\gamma\gamma}$; there the denominator is $M^2-2p_1\!\cdot\!q$, whose size is $\tfrac s2(1-\beta\beta'c)-M^2$ with $\beta'=\sqrt{1-4M^2/s}$. It differs by $O(M^2)$ from the massless value, whose minimum is $s(1-\beta)/2=2m^2/(1+\beta)\ge m^2$, so $M\ll m$ is sufficient. For $s\gg m^2,M^2$, expanding $\beta\approx1-2m^2/s$ and $\beta'\approx1-2x-2x^2$ gives the minimum $m^2+M^4/s$, so there the denominator requires only $M^2\ll m\sqrt s$. The sum is $(1+\eta^2)^2\sigma_{\gamma\gamma}=\sigma_{\gamma\gamma}/(1-\varepsilon^2)^2$, which holds only with the factor 2. For $\varepsilon=0.6$ ($\eta^2=0.5625$, $M/\mu=1.25$), $\sqrt s=4m$, $M=10^{-3}m$, explicit amplitudes give $1+1.125000+0.316406=2.441406$, equal to $(1-\varepsilon^2)^{-2}$.

## (d) Numbers

With $m=0.510999$ MeV and beam energy $E_b=500$ MeV, $s=2m^2+2mE_b=511.5212$ MeV², $x=0.195495$, $1-\beta^2=2.04191\times10^{-3}$, $L=7.57914$, $C=6.58689$, $B=6.57915$. The braces are
$$(1-0.195495)(6.58689)+\frac{(2\times0.195495+0.002042)(6.57915)}{1-0.195495}=5.29919+3.21418\approx8.5134 .$$
With $4\pi\alpha^2/s\beta=1.30955\times10^{-6}$ MeV⁻², $\eta^2=1.000001\times10^{-6}$ and 1 MeV⁻² = 389.38 b,
$$\sigma_{\gamma A'}=1.30955\times10^{-6}\times1.000001\times10^{-6}\times8.5134=1.1149\times10^{-11}\ \mathrm{MeV^{-2}}\approx4.3\ \mathrm{nb},$$
$$\sigma_{\gamma\gamma}=\tfrac14\times1.30955\times10^{-6}\times13.20065=4.3217\times10^{-6}\ \mathrm{MeV^{-2}}\approx1.7\ \mathrm{mb}.$$
The extra digits serve the arithmetic only; radiative corrections and electron binding are not included. The massless estimate $2\eta^2\sigma_{\gamma\gamma}\approx3.4$ nb is too small by the factor $R=1.290$, close to $(1+x^2)/(1-x)=1.291$. At this energy $c_1=0.998$, and $R$ is 1.00002, 1.00196, 1.054 and 7.38 for $M=0.1$, 1, 5 and 20 MeV. With the $A'$ helicity defined in the CM frame, as in (b), the longitudinal share is 5.7% of $\sigma_{\gamma A'}$ at 10 MeV and $5.9\times10^{-6}$ at 0.1 MeV, where counting polarizations would give a third. The helicity of a massive particle depends on the frame, so these shares do not carry over to the target frame; the total $\sigma_{\gamma A'}$ does. The numerical check, which integrates explicit spinor amplitudes in the target frame with that frame's flux and phase space, reproduces $\sigma_{\gamma A'}$ to a relative $10^{-7}$.

## Values computed for the example and the checks

```
alpha = 0.007297353, m = 0.510999 MeV, 1 MeV^-2 = 389.3794 b
strong mixing eps = 0.6, sqrt(s) = 4 m, M = 1e-3 m (dimensionless ratios):
  eta = 0.750000, eta^2 = 0.562500, M/mu = 1.250000
  sigma_gA'/sigma_gg = 1.125000, sigma_A'A'/sigma_gg = 0.316406
  sum/sigma_gg = 2.441406, (e_eff/e)^4 = 2.441406
sqrt(s) = 200 m, M = 5 m: x = 6.250e-04, R-1 = 6.257e-04
example: E_beam = 500.0 MeV, eps = 0.001, M = 10.0 MeV, eta^2 = 1.0000010e-06
s = 511.5212 MeV^2, sqrt(s) = 22.6168 MeV, D = 411.5212 MeV^2
beta = 0.9989785, 1-beta^2 = 2.04191e-03, L = 7.57914, x = 0.195495
L/beta-1 = 6.58689, B = 6.57915
braces: first = 5.29919, second = 3.21418, sum = 8.51336
4 pi alpha^2/(s beta) = 1.30955e-06 MeV^-2
gamma gamma bracket = 13.20065
sigma_gg = 4.32172e-06 MeV^-2 = 1.6828 mb
2 eta^2 sigma_gg = 8.64344e-12 MeV^-2 = 3.3656 nb
sigma_gA' formula = 1.11486e-11 MeV^-2 = 4.3411 nb
sigma_gA' target-frame quadrature = 1.11486e-11 MeV^-2
sigma_L = 6.31512e-13 MeV^-2, c1 = 0.99765
photon energy: CM 9.0977 MeV; target frame 0.2057 to 402.458 MeV
M =  0.1 MeV: x = 1.9550e-05, R = 1.000020, (1+x^2)/(1-x) = 1.000020, sigma_L/sigma = 5.8779e-06
M =  1.0 MeV: x = 1.9550e-03, R = 1.001958, (1+x^2)/(1-x) = 1.001963, sigma_L/sigma = 5.8779e-04
M =  5.0 MeV: x = 4.8874e-02, R = 1.053771, (1+x^2)/(1-x) = 1.053897, sigma_L/sigma = 1.4662e-02
M = 10.0 MeV: x = 1.9550e-01, R = 1.289839, (1+x^2)/(1-x) = 1.290506, sigma_L/sigma = 5.6645e-02
M = 20.0 MeV: x = 7.8198e-01, R = 7.377416, (1+x^2)/(1-x) = 7.391543, sigma_L/sigma = 1.4618e-01
```
